# Lead self-energies for singular interlayer hopping by ordered generalized Schur decomposition: a numerical check

```python
# Lead self-energy by ordered generalized Schur (QZ) decomposition. Hartree units.
# Lead: layers n>=1, H_nn=H0, H_{n,n+1}=V (any rank), z=E+i*eta, g=[(z-H)^-1]_11,
# Sigma=V g V^+, F=g V^+. Pencil A=[[0,gam],[-V^+,z-H0]], B=[[gam,0],[0,V]], gam=||V||.
# Claim: with |lambda|<1 ordered first, F=Z21 Z11^-1, Sigma=V F, error O(eps) for any
# kappa=cond(V); the transfer matrix T=B^-1 A gives error ~eps*kappa in a generic basis;
# decimation (no inverse of V) is insensitive to kappa.
# R(F)=V^+ +(H0-z)F+V F^2 ; Stein operator L: X -> X - gV X F.
import numpy as np
import scipy.linalg as sl
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.constants import physical_constants
import mpmath as mp

mp.mp.dps = 32
EV = physical_constants['Hartree energy in eV'][0]
eps = np.finfo(float).eps
rng = np.random.default_rng(7)
nrm = np.linalg.norm
dag = lambda M: M.conj().T
rel = lambda X, Y: nrm(X - Y) / nrm(Y)
tomp = lambda M: mp.matrix(np.asarray(M, dtype=complex).tolist())
tonp = lambda M: np.array([[complex(M[i, j]) for j in range(M.cols)] for i in range(M.rows)])
rdiv = lambda X, Y: np.linalg.solve(Y.T, X.T).T          # X Y^-1
gmean = lambda x: float(np.exp(np.mean(np.log(x))))
cs = lambda c: f"{c.real:+.6f}{c.imag:+.6f}i"

def crand(n, m):
    return rng.normal(size=(n, m)) + 1j * rng.normal(size=(n, m))

def rotate(H0, V):
    W = np.linalg.qr(crand(len(V), len(V)))[0]
    H = W @ H0 @ dag(W)
    return (H + dag(H)) / 2, W @ V @ dag(W), W

def ladder(t1, t2, tp, dl, phi):
    h = np.array([[dl, -tp], [-tp, -dl]], complex)
    L1 = -t1 * np.diag(np.exp([0.5j * phi, -0.5j * phi]))
    L2 = -t2 * np.diag(np.exp([1j * phi, -1j * phi]))
    return np.block([[h, L1], [dag(L1), h]]), np.block([[L2, 0 * h], [L1, L2]])

def pencil(H0, V, z):
    I = np.eye(len(V)); gam = nrm(V, 2)
    return (np.block([[0 * I, gam * I], [-dag(V), z * I - H0]]),
            np.block([[gam * I, 0 * I], [0 * I, V]]))

def qz_pencil(A, B):
    N = len(A) // 2
    S, T, al, be, Q, Z = sl.ordqz(A, B, sort=lambda a, b: np.abs(a) < np.abs(b), output='complex')
    assert np.sum(np.abs(al) < np.abs(be)) == N
    back = max(nrm(Q @ S @ dag(Z) - A), nrm(Q @ T @ dag(Z) - B)) / nrm(A)
    return rdiv(Z[N:, :N], Z[:N, :N]), al, be, Z[:N, :N], S[:N, :N], T[:N, :N], back

def transfer(H0, V, z):
    N = len(V); I = np.eye(N)
    rhs = np.hstack([-dag(V), z * I - H0])
    X = np.linalg.solve(V, rhs)
    T = np.vstack([np.hstack([0 * I, I]), X])
    S, Z, sdim = sl.schur(T, output='complex', sort='iuc')
    assert sdim == N
    return rdiv(Z[N:, :N], Z[:N, :N]), X, rhs, T, S, Z

def decimate_mp(H0, V, z):
    zI = mp.mpc(z) * mp.eye(len(V)); es = tomp(H0); e = tomp(H0)
    a = tomp(V); b = tomp(dag(V))
    for _ in range(60):
        g = mp.inverse(zI - e); ga = g * a; gb = g * b; agb = a * gb
        es = es + agb; e = e + agb + b * ga; a = a * ga; b = b * gb
        if mp.mnorm(a, 1) * mp.mnorm(b, 1) < 1e-30:
            break
    g = mp.inverse(zI - es); F = g * tomp(dag(V))
    return tonp(g), tonp(F), tonp(tomp(V) * F)

def decimate_double(H0, V, z):
    zI = z * np.eye(len(V)); es = H0.copy(); e = H0.copy(); a = V.copy(); b = dag(V)
    for _ in range(60):
        g = np.linalg.inv(zI - e); agb = a @ g @ b
        es = es + agb; e = e + agb + b @ g @ a; a, b = a @ g @ a, b @ g @ b
        if nrm(a) * nrm(b) < 1e-34:
            break
    return V @ np.linalg.inv(zI - es) @ dag(V)

def finite_lead_g(H0, V, z, L):
    N = len(V)
    H = sp.kron(sp.eye(L), H0) + sp.kron(sp.eye(L, k=1), V) + sp.kron(sp.eye(L, k=-1), dag(V))
    rhs = np.zeros((N * L, N), complex); rhs[:N] = np.eye(N)
    return splu(sp.csc_matrix(z * sp.eye(N * L) - H)).solve(rhs)[:N]

Hk = lambda H0, V, k: H0 + V * np.exp(1j * k) + dag(V) * np.exp(-1j * k)
resid = lambda H0, V, z, F: dag(V) + (H0 - z * np.eye(len(V))) @ F + V @ F @ F
stein = lambda g, V, F: np.eye(len(V) ** 2) - np.kron(F.T, g @ V)

def real_energy(H0, V, E, tol=1e-7):
    N = len(V); A, B = pencil(H0, V, complex(E))
    pick = lambda a, b: np.abs(a) < (1 - tol) * np.abs(b)
    _, _, al, be, _, Z = sl.ordqz(A, B, sort=pick, output='complex')
    cols = [Z[:, j] for j in range(int(np.sum(pick(al, be))))]
    seen, modes = [], []
    for a, b in zip(al, be):
        if abs(abs(a) - abs(b)) > tol * abs(b):
            continue
        lam = a / b / abs(a / b)
        if any(abs(lam - s) < tol for s in seen):
            continue
        seen.append(lam)
        w, U = np.linalg.eigh(Hk(H0, V, np.angle(lam)))
        U = U[:, np.abs(w - E) < tol]
        v, C = np.linalg.eigh(dag(U) @ (1j * (V * lam - dag(V) * lam.conjugate())) @ U)
        for vj, u in zip(v, (U @ C).T):
            modes.append((np.angle(lam), vj))
            if vj > 0:
                cols.append(np.concatenate([u, lam * u]))
    M = np.array(cols).T
    assert M.shape[1] == N
    return V @ rdiv(M[N:], M[:N]), modes

# ---- random rank-2 lead: determinant, counting, factorization, perturbation formula
N = 5; Hr = crand(N, N); Hr = Hr + dag(Hr); Hr /= nrm(Hr, 2)
Vr = crand(N, 2) @ crand(2, N); Vr /= nrm(Vr, 2) / 0.8; zr = 0.2 + 0.05j; I5 = np.eye(N)
A, B = pencil(Hr, Vr, zr); gam = nrm(Vr, 2); lam = 0.7 - 0.4j
P = dag(Vr) + lam * (Hr - zr * I5) + lam ** 2 * Vr
assert abs(np.linalg.det(A - lam * B) / (gam ** N * np.linalg.det(P)) - 1) < 1e-11
F, al, be, Z11, _, _, _ = qz_pencil(A, B)
gr = finite_lead_g(Hr, Vr, zr, 1000); Fr = gr @ dag(Vr)
err_rand = rel(Vr @ F, Vr @ Fr); assert err_rand < 1e-11 and rel(F, Fr) < 1e-11
nz = np.sum(abs(al) < 1e-10 * abs(be)); ni = np.sum(abs(be) < 1e-10 * abs(al))
assert nz >= 3 and ni >= 3
assert rel((lam * Vr - np.linalg.inv(gr)) @ (lam * I5 - Fr), P) < 1e-11
assert abs(max(abs(np.linalg.eigvals(gr @ Vr))) - max(abs(be[N:] / al[N:]))) < 1e-9
assert abs(nrm(np.linalg.inv(Z11), 2) / np.sqrt(1 + nrm(Fr, 2) ** 2) - 1) < 1e-10
assert nrm(Fr, 2) <= gam / zr.imag
Ep, Dp = 1e-6 * crand(2 * N, 2 * N), 1e-6 * crand(2 * N, 2 * N)
Fp, _, _, Zp, Sp, Tp, _ = qz_pencil(A + Ep, B + Dp)
Wp = np.vstack([I5, Fp]); Mp = rdiv(Zp @ np.linalg.solve(Tp, Sp), Zp)
G = Ep @ Wp - Dp @ Wp @ Mp
assert rel(G[N:] - Vr @ Fp @ G[:N] / gam, resid(Hr, Vr, zr, Fp)) < 1e-6
print(f"eps = {eps:.3e}; 1 Ha = {EV:.6f} eV")
print(f"random N=5 rank-2 lead: zero roots {nz}, infinite roots {ni}, rel err vs 1000 layers {err_rand:.1e}")

# ---- dimer lead: Jordan block at lambda=0
eA, eB, td, zd = 0.02, -0.03, 0.1, 0.15 + 0.001j
Hd, Vd, W = rotate(np.diag([eA, eB]).astype(complex), np.array([[0, 0], [td, 0]], complex))
A, B = pencil(Hd, Vd, zd); F, al, be = qz_pencil(A, B)[:3]
Sex = W @ np.diag([0, td ** 2 / (zd - eA)]) @ dag(W)
err_d = rel(Vd @ F, Sex); assert err_d < 1e-12
alg = np.sum(abs(al) < 1e-6 * abs(be)); geo = 4 - np.linalg.matrix_rank(A, 1e-12)
ab, X = sl.eig(A, B, homogeneous_eigvals=True)
X = X[:, abs(ab[0]) < abs(ab[1])]; smin = sl.svdvals(X / nrm(X, axis=0))[-1]
assert alg == 2 and geo == 1 and X.shape[1] == 2 and smin < 1e-6
print(f"dimer: eA={eA} eB={eB} t={td} z={cs(zd)} Ha; lambda=0 algebraic {alg}, geometric {geo}")
print(f"dimer: min singular value of eigenvectors {smin:.1e}; QZ rel err {err_d:.1e}")
print(f"dimer: QZ Sigma_BB = {cs((dag(W) @ Vd @ F @ W)[1, 1])} Ha")

# ---- zero-flux ladder, opposite movers degenerate at lambda=-1, closed form
t1, tp, dl, phi, E, eta = 0.1, 0.05, 0.02, np.pi / 3, 0.15, 1e-3
H0, V = ladder(t1, 0, tp, dl, 0.0); ev, U = np.linalg.eigh(H0[:2, :2]); Ed = ev[1]
w = (Ed - ev) + 0j; gch = (w - np.sqrt(w - 2 * t1) * np.sqrt(w + 2 * t1)) / (2 * t1 ** 2)
Sex = np.zeros((4, 4), complex); Sex[2:, 2:] = t1 ** 2 * U @ np.diag(gch) @ dag(U)
Hq, Vq, W = rotate(H0, V); Sq, modes = real_energy(Hq, Vq, Ed)
vdeg = sorted(v for k, v in modes if abs(np.exp(1j * k) + 1) < 1e-7)
err_deg = rel(Sq, W @ Sex @ dag(W))
assert len(vdeg) == 2 and vdeg[0] < 0 < vdeg[1] and err_deg < 1e-10
print(f"zero flux, E={Ed:.6f} Ha: v at lambda=-1 {vdeg[0]:+.4f},{vdeg[1]:+.4f} Ha/rad; rel err {err_deg:.1e}")

# ---- worked example: flux ladder, t2=0
z = E + 1j * eta; H0, V = ladder(t1, 0, tp, dl, phi); N = 4
print(f"ladder: t1={t1} tperp={tp} onsite=+-{dl} E={E} eta={eta} Ha, flux={phi:.6f} rad, t2=0")
F, al, be, Z11, _, _, back = qz_pencil(*pencil(H0, V, z)); Sig = V @ F
gf = finite_lead_g(H0, V, z, 3000); gm, Fm, Sm = decimate_mp(H0, V, z)
e_fin = rel(Sig, V @ gf @ dag(V))
assert e_fin < 1e-11 and rel(gm, gf) < 1e-11 and rel(Sig, Sm) < 1e-12
assert rel(np.linalg.inv(z * np.eye(N) - H0 - Sig), gf) < 1e-11
e_dec0 = rel(decimate_double(H0, V, z), Sm); assert e_dec0 < 1e-10
try:
    transfer(H0, V, z); failed = False
except np.linalg.LinAlgError:
    failed = True
assert failed
lin = sorted(al[:N] / be[:N], key=abs); lout = sorted(be[N:] / al[N:], key=abs)
print(f"rank V = {np.linalg.matrix_rank(V)}; solve for the transfer matrix raises an error in the site basis: {failed}")
for a, b in zip(lin, lout):
    print(f"  inside lambda {cs(a)} |.|={abs(a):.6f} ; outside 1/lambda {cs(b)} |.|={abs(b):.6f}")
for i, j in [(2, 2), (2, 3), (3, 2), (3, 3)]:
    print(f"  Sigma[{i+1},{j+1}](E+i eta) = {cs(Sig[i, j])} Ha = {cs(Sig[i, j] * EV)} eV")
L0 = nrm(np.linalg.inv(stein(gm, V, Fm)), 2)
print(f"||F||={nrm(F, 2):.4f}, ||Z11^-1||={nrm(np.linalg.inv(Z11), 2):.4f}, ||g||={nrm(gm, 2):.3f} 1/Ha, ||L^-1||={L0:.4f}")
print(f"QZ rel err: vs 3000 layers {e_fin:.1e}, vs 32-digit {rel(Sig, Sm):.1e}; backward/eps {back/eps:.1f}")
print(f"double decimation rel err at t2=0: {e_dec0:.1e}")
S0, modes = real_energy(H0, V, E)
Sx = 2 * decimate_mp(H0, V, E + 1e-6j)[2] - decimate_mp(H0, V, E + 2e-6j)[2]
assert rel(S0, Sx) < 1e-8
below = np.array([np.sum(np.linalg.eigvalsh(Hk(H0, V, k)) < E) for k in np.linspace(-np.pi, np.pi, 2001)])
nup = int(-np.sum(np.minimum(np.diff(below), 0)))
gamv = np.linalg.eigvalsh(1j * (S0 - dag(S0)))
assert np.sum(gamv > 1e-9) == nup and nup >= 1 and gamv.min() > -1e-12
allroots = [a / b for a, b in zip(al, be) if abs(b) > 1e-8 * abs(a)]
for k, v in modes:
    band = lambda q: min(np.linalg.eigvalsh(Hk(H0, V, q)), key=lambda x: abs(x - E))
    assert abs((band(k + 1e-5) - band(k - 1e-5)) / 2e-5 / v - 1) < 1e-6
    lz = min(allroots, key=lambda x: abs(x - np.exp(1j * k)))
    assert abs(np.log(abs(lz)) / (-eta / v) - 1) < 1e-2
    print(f"real E mode: k={k:+.6f} rad, v={v:+.6f} Ha/rad, -eta/v={-eta/v:+.6f}, ln|lambda(z)|={np.log(abs(lz)):+.6f}")
for i, j in [(2, 2), (2, 3), (3, 2), (3, 3)]:
    print(f"  Sigma[{i+1},{j+1}](E+i0) = {cs(S0[i, j])} Ha = {cs(S0[i, j] * EV)} eV")
print(f"channels by band scan {nup}; largest Gamma eigenvalues {gamv[-1]:.6f}, {gamv[-2]:.1e} Ha")
print(f"real-E rel err vs eta->0 extrapolation {rel(S0, Sx):.1e}")

# ---- condition-number scan
print("scan (4 random bases, geometric means; errors relative, Frobenius)")
print("t2/Ha kappa | QZ transfer decim | site-basis QZ transfer | solve,Schur back/(eps kappa) | ||L^-1||")
kap, etr = [], []
for m in range(1, 6):
    t2 = t1 * 10.0 ** (-m); H0, V = ladder(t1, t2, tp, dl, phi)
    root = np.sqrt(t1 ** 2 + 4 * t2 ** 2); sp_ = (root + t1) / 2; kappa = sp_ ** 2 / t2 ** 2
    assert abs(np.linalg.cond(V) / kappa - 1) < 1e-4   # SVD resolves sigma_min to ~eps*kappa
    gm, Fm, Sm = decimate_mp(H0, V, z); Ln = nrm(np.linalg.inv(stein(gm, V, Fm)), 2)
    sq = rel(V @ qz_pencil(*pencil(H0, V, z))[0], Sm); st = rel(V @ transfer(H0, V, z)[0], Sm)
    assert sq < 1e-12 and st < 1e3 * eps * kappa
    if m >= 2:
        assert 0.5 < Ln / L0 < 2
    rows = []
    for r in range(4):
        Hq, Vq, _ = rotate(H0, V); A, B = pencil(Hq, Vq, z)
        g_, F_, S_ = decimate_mp(Hq, Vq, z)
        out = qz_pencil(A, B); assert out[-1] < 100 * eps
        Ft, X, rhs, T, S, Z = transfer(Hq, Vq, z)
        b1 = nrm(tonp(tomp(Vq) * tomp(X) - tomp(rhs))) / nrm(A)
        b2 = nrm(tonp(tomp(B) * (tomp(T) * tomp(Z) - tomp(Z) * tomp(S)))) / nrm(A)
        rows.append([rel(Vq @ out[0], S_), rel(Vq @ Ft, S_), rel(decimate_double(Hq, Vq, z), S_),
                     b1 / (eps * kappa), b2 / (eps * kappa)])
        if m == 4 and r == 0:
            Rr = resid(Hq, Vq, z, Ft)
            dF = np.linalg.solve(stein(g_, Vq, F_), -(g_ @ Rr).flatten('F')).reshape(N, N, order='F')
            stein_chk = (nrm(Rr) / nrm(Vq), nrm(resid(Hq, Vq, z, out[0])) / nrm(Vq),
                         nrm(dF), nrm(Ft - F_), rel(dF, Ft - F_))
            assert stein_chk[-1] < 1e-3
    rows = np.array(rows); gmn = [gmean(rows[:, c]) for c in range(5)]
    assert rows[:, 0].max() < 1e-12 and rows[:, 2].max() < 1e-10
    assert rows[:, 1].max() < 1e3 * eps * kappa
    assert 1e-2 < gmn[3] < 1e2 and gmn[4] < 1e2
    kap.append(kappa); etr.append(gmn[1])
    print(f"{t2:.0e} {kappa:.2e} | {gmn[0]:.1e} {gmn[1]:.1e} {gmn[2]:.1e} | {sq:.1e} {st:.1e}"
          f" | {gmn[3]:.2f} {gmn[4]:.2f} | {Ln:.4f}")
slope = np.polyfit(np.log(kap[1:]), np.log(etr[1:]), 1)[0]
assert 0.75 < slope < 1.25 and etr[-1] > 1e4 * gmn[0]
print(f"slope d ln(err transfer)/d ln(kappa), kappa>=1e4: {slope:.3f}")
print(f"transfer err/(eps kappa) at largest kappa: {etr[-1]/(eps*kap[-1]):.2f}")
print(f"kappa~1e8: ||R||/||V|| transfer {stein_chk[0]:.2e}, QZ {stein_chk[1]:.1e}")
print(f"kappa~1e8: ||dF|| predicted {stein_chk[2]:.4e}, actual {stein_chk[3]:.4e}, rel diff {stein_chk[4]:.1e}")
print("checks complete")
```

Output:

```
eps = 2.220e-16; 1 Ha = 27.211386 eV
random N=5 rank-2 lead: zero roots 3, infinite roots 3, rel err vs 1000 layers 1.5e-15
dimer: eA=0.02 eB=-0.03 t=0.1 z=+0.150000+0.001000i Ha; lambda=0 algebraic 2, geometric 1
dimer: min singular value of eigenvectors 1.2e-08; QZ rel err 2.5e-16
dimer: QZ Sigma_BB = +0.076919-0.000592i Ha
zero flux, E=0.053852 Ha: v at lambda=-1 -0.1000,+0.1000 Ha/rad; rel err 7.1e-16
ladder: t1=0.1 tperp=0.05 onsite=+-0.02 E=0.15 eta=0.001 Ha, flux=1.047198 rad, t2=0
rank V = 2; solve for the transfer matrix raises an error in the site basis: True
  inside lambda +0.000000+0.000000i |.|=0.000000 ; outside 1/lambda -0.000000-0.000000i |.|=0.000000
  inside lambda +0.000000+0.000000i |.|=0.000000 ; outside 1/lambda -0.000000-0.000000i |.|=0.000000
  inside lambda +0.459793+0.107316i |.|=0.472151 ; outside 1/lambda +0.458461-0.117941i |.|=0.473388
  inside lambda -0.959558-0.233892i |.|=0.987652 ; outside 1/lambda -0.740466-0.649671i |.|=0.985070
  Sigma[3,3](E+i eta) = +0.047570-0.067081i Ha = +1.294450-1.825354i eV
  Sigma[3,4](E+i eta) = -0.059784+0.061921i Ha = -1.626806+1.684947i eV
  Sigma[4,3](E+i eta) = +0.019573+0.009546i Ha = +0.532602+0.259763i eV
  Sigma[4,4](E+i eta) = +0.058284-0.043964i Ha = +1.585985-1.196331i eV
||F||=1.8779, ||Z11^-1||=2.1275, ||g||=28.022 1/Ha, ||L^-1||=3.3456
QZ rel err: vs 3000 layers 2.1e-15, vs 32-digit 3.8e-16; backward/eps 2.7
double decimation rel err at t2=0: 6.4e-14
real E mode: k=-2.902478 rad, v=+0.080484 Ha/rad, -eta/v=-0.012425, ln|lambda(z)|=-0.012425
real E mode: k=+2.421359 rad, v=-0.066474 Ha/rad, -eta/v=+0.015043, ln|lambda(z)|=+0.015043
  Sigma[3,3](E+i0) = +0.047629-0.067333i Ha = +1.296043-1.832219i eV
  Sigma[3,4](E+i0) = -0.061380+0.063091i Ha = -1.670224+1.716797i eV
  Sigma[4,3](E+i0) = +0.019657+0.009638i Ha = +0.534885+0.262268i eV
  Sigma[4,4](E+i0) = +0.058430-0.044022i Ha = +1.589961-1.197892i eV
channels by band scan 1; largest Gamma eigenvalues 0.222709, 1.4e-17 Ha
real-E rel err vs eta->0 extrapolation 3.4e-10
scan (4 random bases, geometric means; errors relative, Frobenius)
t2/Ha kappa | QZ transfer decim | site-basis QZ transfer | solve,Schur back/(eps kappa) | ||L^-1||
1e-02 1.02e+02 | 1.4e-15 3.0e-14 3.5e-14 | 2.4e-15 1.3e-14 | 0.17 1.34 | 4.0977
1e-03 1.00e+04 | 1.5e-15 3.0e-12 4.2e-14 | 7.5e-16 1.6e-13 | 0.17 1.22 | 3.3949
1e-04 1.00e+06 | 1.6e-15 2.4e-10 6.0e-14 | 1.0e-15 4.5e-11 | 0.23 1.28 | 3.3502
1e-05 1.00e+08 | 1.3e-15 3.1e-08 5.8e-14 | 9.5e-16 1.0e-08 | 0.25 1.08 | 3.3460
1e-06 1.00e+10 | 1.2e-15 2.2e-06 6.6e-14 | 1.1e-15 2.6e-07 | 0.21 1.04 | 3.3456
slope d ln(err transfer)/d ln(kappa), kappa>=1e4: 0.985
transfer err/(eps kappa) at largest kappa: 0.98
kappa~1e8: ||R||/||V|| transfer 2.81e-08, QZ 1.5e-15
kappa~1e8: ||dF|| predicted 6.7216e-08, actual 6.7216e-08, rel diff 3.4e-08
checks complete
```
